# Wall taper in a diffusion-limited selective recess

## What is being claimed

**Student:** You say that when a SiGe layer is recessed between two Si nanosheets, slow transport makes the sheets taper more. But slow transport also starves the sheets of reactant. Why don't the two effects cancel?

**Lecturer:** Because the comparison is made at equal recess depth: a starved front needs longer to get there, and meanwhile the walls behind it see more reactant than it does. Let me fix the model first.

- The slot has its mouth at $x=0$ and its SiGe front at $x=s(t)$. The recess stops at $s=L$.
- The reactant has concentration $c_0$ at the mouth and a constant diffusivity $D$ in the slot. Concentration is uniform across the slot height $h$.
- The front consumes reactant at the rate $k_s c$ per unit area. Removing unit volume of SiGe takes $n$ reactant molecules, so the front moves at $k_s c(s)/n$.
- A sheet surface exposed to the same $c$ recedes $S$ times more slowly. This ratio at equal local concentration is the intrinsic selectivity $S$.
- Wall slopes are small, so a wall recedes along the slot height. Each of the two walls loses a thickness $y(x)$.
- For now the walls consume no reactant and $y\ll h$.

With $l=D/k_s$, the claim is

$$y(x)=\frac1S\left[(L-x)+\frac{(L-x)^2}{2l}\right].$$

**Student:** You also need the concentration profile to keep up with a moving front.

**Lecturer:** Yes, so I take $c_0/n\ll1$. The diffusion time $s^2/D$ divided by the time $s/\dot s$ is $s\dot s/D$. The speed derived below makes this ratio $(c_0/n)\,(s/l)/(1+s/l)$, which is smaller than $c_0/n$. The profile is then quasi-steady.

## Derivation

**Lecturer:** Without wall consumption, the flux is the same at every $x$, so $c$ is linear in $x$. Matching diffusion to reaction at the front gives

$$D\,\frac{c_0-c(s)}{s}=k_s c(s)\quad\Rightarrow\quad c(s)=\frac{c_0}{1+s/l},\qquad c(x)=c_0\left(1-\frac{x}{s+l}\right).$$

With $v_0=k_sc_0/n$, the front speed is $\dot s=v_0/(1+s/l)$. The wall recedes at $v_0c(x)/(Sc_0)$. Divide the second speed by the first:

$$\frac{\partial y}{\partial s}=\frac1S\,\frac{c(x)}{c(s)}=\frac1S\left(1+\frac{s-x}{l}\right).$$

The wall at $x$ is exposed from the moment the front passes it, so integrate from $s=x$ to $s=L$. That gives the claimed law.

**Student:** Where did $c_0$ go?

**Lecturer:** It cancelled in the ratio $c(x)/c(s)$. A different mouth concentration changes the duration, but not the wall profile at a given depth. The same holds if $c_0$ drifts slowly enough for the profile to remain quasi-steady.

## Dimensional analysis

**Student:** Could I have guessed the form without solving anything?

**Lecturer:** Part of it. Write $k_w=k_s/S$ for the wall's recession coefficient, so that the wall speed is $k_wc/n$. At fixed depth the relevant quantities are $y,x,L,D,k_s,k_w$. They contain length and time, so six quantities leave four groups:

$$\frac yL=F\!\left(\frac xL,\frac Ll,S\right).$$

The derivation does more. Put $u=L-x$, the distance back from the final front, and $U=u/l$. Then

$$\frac{Sy}{l}=U+\frac{U^2}{2}.$$

Three arguments have collapsed into one curve.

## Small and large distance from the front

**Student:** Then "fast transport" should mean small $U$, and "slow transport" large $U$.

**Lecturer:** Right, with each limit corrected by the other term:

$$y=\frac uS\left(1+\frac{u}{2l}\right)\quad(u\ll l),\qquad y=\frac{u^2}{2Sl}\left(1+\frac{2l}{u}\right)\quad(u\gg l).$$

As $l\to\infty$ at fixed $L$, the whole wall becomes a linear taper of slope magnitude $1/S$. At finite $l$, the slope magnitude is $(1+u/l)/S$.

**Student:** So a strongly transport-limited recess has no linear part?

**Lecturer:** It has one next to the front, where $u\ll l$. Slow transport confines the linear part to that region.

**Student:** Where exactly is the crossover? I could say $u=l$, because the slope has doubled there.

**Lecturer:** That is a valid marker for the slope. For the loss itself, the two terms are equal at $u=2l$. The logarithmic slope agrees:

$$\frac{d\ln y}{d\ln u}=\frac{1+U}{1+U/2},$$

which runs from 1 to 2 and equals $3/2$ at $U=2$.

The crossover is also broad. The linear law omits a fraction $U/(2+U)$ of the loss, and the quadratic law omits $2/(2+U)$. For a permitted relative error of 0.1, the linear law serves up to $U=$ 0.222 and the quadratic law from $U=$ 18. Between them, keep both terms.

## Diffusivity: equal depth or equal time?

**Student:** Let me return to starvation. If I stop both recesses after the same time, surely the slower one has lost less wall?

**Lecturer:** Inside the slot, yes. At the mouth, no. Integrating the front speed gives

$$\tau\equiv v_0t=L+\frac{L^2}{2l},\qquad L=l\left(\sqrt{1+\frac{2\tau}{l}}-1\right).$$

Insert this depth into the wall law:

$$Sy(x)=\tau-x\sqrt{1+\frac{2\tau}{l}}+\frac{x^2}{2l}.$$

At $x=0$ the loss is $\tau/S$, whatever $D$ is, because the mouth sees $c_0$ throughout. For an interior point, differentiate with respect to $1/l$ at fixed $\tau$ and $k_s$:

$$\frac{\partial(Sy)}{\partial(1/l)}=x\left(\frac x2-\frac{\tau}{\sqrt{1+2\tau/l}}\right).$$

The last fraction equals $L(1+L/2l)/(1+L/l)$, which exceeds $L/2$. The derivative is therefore negative for $0<x\le L$: lower diffusivity does protect the interior at equal time.

**Student:** So both of us were right.

**Lecturer:** At different stopping conditions. At equal depth, $u$ is fixed and lower $D$ increases the term $u^2/(2Sl)$ at every $x<L$.

## Reaction rate: what better chemistry can buy

**Student:** Suppose I find a chemistry that attacks SiGe faster and leaves the Si rate alone. Selectivity doubles, so taper halves?

**Lecturer:** Write the law with $k_w$ instead of $S$:

$$y=k_w\left(\frac{u}{k_s}+\frac{u^2}{2D}\right).$$

Raising $k_s$ at fixed $k_w$ and $D$ reduces the first term and leaves the second untouched. For small $k_s$, the loss falls as $1/k_s$. For large $k_s$, it approaches the floor $k_wu^2/(2D)$, with leading correction $k_wu/k_s$. At the mouth the two terms meet at $k_s=2D/L$.

**Student:** And if $S$ is what I hold fixed?

**Lecturer:** Then $k_w$ rises with $k_s$, and the loss becomes $u/S+k_su^2/(2SD)$. Faster chemistry now increases the taper at equal depth. A statement about "raising $k_s$" needs its companion constant.

## Do the walls really consume nothing?

**Student:** Here is my main objection. The wall is being etched, so it must use reactant. You can't keep the loss and discard the consumption.

**Lecturer:** Let us restore it. Suppose unit volume of wall takes $\rho n$ reactant molecules. We must also restore the widening, since the local slot height is $H=h+2y$. Keep $D$ constant and the slopes small.

Let $u=s-x$ for the moving front and $g(u)=c(x)/c(s)$. The wall law is $y'=g/S$, where a prime means $d/du$, so $H'=2g/S$. Reactant balance with two consuming walls reads

$$(Hg')'=\frac{2\rho g}{Sl}=\frac{\rho H'}{l},\qquad g(0)=1,\quad g'(0)=\frac1l.$$

Integrate once from the front, where $H=h$:

$$g'=\frac1l\left[\rho+(1-\rho)\frac{h}{H}\right].$$

**Student:** For $\rho=1$ the bracket is 1!

**Lecturer:** So $g=1+u/l$, and the original wall law follows without requiring $y\ll h$ or neglecting consumption. The walls' demand steepens the concentration profile, while the wider slot flattens it. With equal consumption per removed volume, these effects cancel within this model.

**Student:** What about the original premise, $\rho=0$?

**Lecturer:** Then widening remains. Expand $h/H$ for $2y/h\ll1$ and integrate twice more:

$$y\simeq\frac1S\left(u+\frac{u^2}{2l}\right)-\frac{1-\rho}{hlS^2}\left(\frac{u^3}{3}+\frac{u^4}{12l}\right).$$

The correction scales as $1/S^2$, one power beyond the main result. It reduces the loss for $\rho<1$ and increases it for $\rho>1$.

**Student:** And a very thin SiGe layer, with $\rho=0$ and $D$ still fixed?

**Lecturer:** Multiply $Sy''=h/(lH)$ by $2Sy'$ and integrate:

$$(Sy')^2=1+\frac{Sh}{l}\ln\!\left(1+\frac{2y}{h}\right).$$

As $h\to0$ at fixed $y$, the second term vanishes and the slope returns to $1/S$. The front's demand for reactant is proportional to $h$, so the concentration drop it causes along the slot vanishes too. The leading correction multiplies that slope by $1+(Sh/2l)\ln(1+2y/h)$. For large $h$, the logarithm becomes $2y/h$, and the original law returns. The marker between these regimes is $2y=h$.

## Numbers for a nanosheet slot

**Student:** Now give me a slot I can picture.

**Lecturer:** Take a model SiGe layer of height 10 nm, recessed by 50 nm from one mouth. I assume $D=$ 0.01 cm²/s, $k_s=$ 1000 cm/s, $S=$ 100 and $\rho=$ 1. These describe the model, not a measured etch process. They give $l=$ 100 nm.

Each sheet surface loses 0.625 nm at the mouth. The linear law alone gives 0.500 nm. The slope magnitude is 0.0100 at the front and 0.0150 at the mouth.

To see the transport term grow, hold $D$ and $S$ fixed and use two further assumed values of $k_s$:

| $k_s$ (cm/s) | $l$ (nm) | $L/l$ | $L/S$ (nm) | $L^2/(2Sl)$ (nm) | $y(0)$ (nm) | $L/y(0)$ |
|---|---|---|---|---|---|---|
| 100 | 1000 | 0.0500 | 0.500 | 0.0125 | 0.512 | 97.6 |
| 1000 | 100 | 0.500 | 0.500 | 0.125 | 0.625 | 80 |
| 5000 | 20 | 2.50 | 0.500 | 0.625 | 1.12 | 44.4 |

**Student:** The last column looks like selectivity, but $S$ was fixed.

**Lecturer:** It is the apparent selectivity, $L/y(0)=S/(1+L/2l)$. It contains transport. For $L\ll l$ it becomes $S(1-L/2l)$, and for $L\gg l$ it becomes $(2Sl/L)(1-2l/L)$.

**Student:** Which regime is the middle row in?

**Lecturer:** Between them. At the permitted error above, the linear law holds up to 22.2 nm from the front, and the quadratic law begins at 1800 nm.

Now halve $D$ in the middle case. At equal depth, the mouth loss rises to 0.750 nm. At equal time, it stays at 0.625 nm, but the front reaches 43.5 nm.

Restore $D$ and double $k_s$ at fixed $k_w$. The mouth loss becomes 0.375 nm, more than half its former value. Its floor as $k_s\to\infty$ is 0.125 nm.

**Student:** And if the walls consume no reactant?

**Lecturer:** For $\rho=0$, the first-order widening correction lowers the mouth loss by 0.00469 nm. That is less than a hundredth of the loss.

## Turning the law into a depth limit

**Student:** Suppose I permit 0.5 nm of loss per surface at the mouth. How far may I go?

**Lecturer:** Solve the law at $x=0$ for the depth, with permitted loss $y_m$:

$$L_m=l\left(\sqrt{1+2a}-1\right),\qquad a=\frac{Sy_m}{l}.$$

For small $a$, $L_m\simeq Sy_m(1-a/2)$: depth grows in proportion to selectivity. For large $a$, $L_m\simeq\sqrt{2Sly_m}-l$: quadrupling $S$ doubles the leading term. The leading forms meet at $a=2$.

Here $a=$ 0.500, so the depth limit is 41.4 nm. The linear law would have allowed 50 nm. To reach the intended 50 nm within the permitted loss, keep $l$ fixed and raise the selectivity to

$$S_{\rm req}=\frac{1}{y_m}\left(L+\frac{L^2}{2l}\right),$$

which is 125 in this model.

**Student:** Then let me collect the crossovers before I start changing parameters.

**Lecturer:** For this slot they are:

| Parameter varied | Held fixed | Crossover | Value |
|---|---|---|---|
| recess depth $L$ | $l$, $S$ | $L=2l$ | 200 nm |
| diffusivity $D$ | $k_s$, $S$, $L$ | $D=k_sL/2$ | 0.00250 cm²/s |
| front coefficient $k_s$ | $D$, $k_w$, $L$ | $k_s=2D/L$ | 4000 cm/s |
| selectivity $S$ in the depth limit | $l$, $y_m$ | $S=2l/y_m$ | 400 |
| slot height $h$, for $\rho=0$ | $y(0)$ | $h=2y(0)$ | 1.25 nm |

The first three mark equality of the same two contributions: the loss while the front reacts, and the extra loss while reactant has to diffuse to it.